# Does a uniformly magnetized cube prefer its body diagonal?: a numerical check

```python
"""
Result under test (Gaussian units): a uniformly magnetized cube has energy
E = (2 pi/3) Ms^2 L^3 in every direction. Directional preference appears
only after the magnetization becomes nonuniform.
Ms: saturation magnetization, L: edge, A: exchange stiffness,
lam = Ms^2 L^2/A, N: demagnetizing tensor with trace 4 pi.
For small lam the relaxation energy density is -lam Ms^2 G/4, where
G = 2d - (4d-3a)s and s = mx^2 my^2 + my^2 mz^2 + mz^2 mx^2.
a and d are the sums over nonzero cosine modes of Nxx^2/k^2 and Nxy^2/k^2,
with k the wave number on the unit cube.
"""
import numpy as np
from scipy import constants
from scipy.fft import dctn, idctn, rfftn, irfftn
from scipy.integrate import quad, dblquad
from scipy.linalg import null_space
from scipy.optimize import minimize

rng = np.random.default_rng(4)
SPACE = (1, 2, 3)
TINY = 1e-30


# Coulomb integrals between uniformly charged rectangular faces.
def parallel_faces(a, b, distance):
    def integrand(u):
        q = np.hypot(u, distance)
        return 4*(a-u)*(b*np.arcsinh(b/q) - np.hypot(b, q) + q)
    return quad(integrand, 0, a, epsabs=1e-11, epsrel=1e-11, limit=200)[0]


def prism_factor(a, b, c):
    """Averaged demagnetizing factor along the edge c."""
    return 2*(parallel_faces(a, b, 0) - parallel_faces(a, b, c))/(a*b*c)


def adjacent_integrand(y, x):
    rho = np.hypot(x, y)
    return 2*(np.arcsinh(1/rho) - np.hypot(1, rho) + rho)


w_self = parallel_faces(1, 1, 0)
w_opposite = parallel_faces(1, 1, 1)
w_adjacent = dblquad(adjacent_integrand, 0, 1, 0, 1,
                     epsabs=1e-7, epsrel=1e-7)[0]
normals = np.vstack([np.eye(3), -np.eye(3)])
overlap = np.rint(normals @ normals.T).astype(int)
face_matrix = np.where(overlap == 1, w_self,
                       np.where(overlap == -1, w_opposite, w_adjacent))


def face_energy(direction):
    charge = normals @ direction
    return 0.5*charge @ face_matrix @ charge


for trial in range(5):
    direction = rng.normal(size=3)
    direction /= np.linalg.norm(direction)
    assert abs(face_energy(direction) - 2*np.pi/3) < 1e-7
unequal = [prism_factor(2, 3, 1), prism_factor(1, 3, 2),
           prism_factor(1, 2, 3)]
assert abs(sum(unequal) - 4*np.pi) < 1e-7
assert unequal[0] > unequal[1] > unequal[2]


# Exact cell-averaged interaction of uniformly magnetized cubic cells.
def diagonal_primitive(x, y, z):
    r = np.sqrt(x*x + y*y + z*z)
    return (y/2*(z*z-x*x)*np.arcsinh(y/(np.hypot(x, z)+TINY))
            + z/2*(y*y-x*x)*np.arcsinh(z/(np.hypot(x, y)+TINY))
            - x*y*z*np.arctan(y*z/(x*r+TINY))
            + (2*x*x-y*y-z*z)*r/6)


def mixed_primitive(x, y, z):
    r = np.sqrt(x*x + y*y + z*z)
    return (x*y*z*np.arcsinh(z/(np.hypot(x, y)+TINY))
            + y/6*(3*z*z-y*y)*np.arcsinh(x/(np.hypot(y, z)+TINY))
            + x/6*(3*z*z-x*x)*np.arcsinh(y/(np.hypot(x, z)+TINY))
            - z**3/6*np.arctan(x*y/(z*r+TINY))
            - z*y*y/2*np.arctan(x*z/(y*r+TINY))
            - z*x*x/2*np.arctan(y*z/(x*r+TINY)) - x*y*r/3)


def negative_second_difference(values):
    for axis in range(3):
        v = np.moveaxis(values, axis, 0)
        values = np.moveaxis(2*v[1:-1] - v[2:] - v[:-2], 0, axis)
    return values


class CubeGrid:
    def __init__(self, n):
        self.n, self.size = n, n**3
        p = np.arange(-n-1, n+1, dtype=float)
        xyz = np.meshgrid(p, p, p, indexing="ij")
        xx = np.fft.ifftshift(
            negative_second_difference(diagonal_primitive(*xyz)))
        xy = np.fft.ifftshift(
            negative_second_difference(mixed_primitive(*xyz)))
        self.xx, self.xy = xx, xy
        xz, yz = xy.swapaxes(1, 2), xy.swapaxes(0, 2)
        kernel = np.array([[xx, xy, xz],
                           [xy, xx.swapaxes(0, 1), yz],
                           [xz, yz, xx.swapaxes(0, 2)]])
        self.kernel = rfftn(kernel, axes=(2, 3, 4))
        k = np.arange(n)
        one = 4*n*n*np.sin(np.pi*k/(2*n))**2
        self.eig = (one[:, None, None] + one[None, :, None]
                    + one[None, None, :])
        self.inv = np.zeros_like(self.eig)
        mask = self.eig > 1e-12
        self.inv[mask] = 1/np.sqrt(self.eig[mask])

    def demag(self, m):
        n = self.n
        shape = (2*n, 2*n, 2*n)
        fm = rfftn(m, s=shape, axes=SPACE)
        product = np.einsum("abxyz,bxyz->axyz", self.kernel, fm)
        return irfftn(product, s=shape, axes=SPACE)[:, :n, :n, :n]

    def uniform(self, direction):
        return np.broadcast_to(direction[:, None, None, None],
                               (3, self.n, self.n, self.n)).copy()

    def relax(self, lam, axis):
        """Minimize exchange plus magnetostatics near a symmetry axis."""
        n, size = self.n, self.size
        m0 = np.array(axis, float)
        m0 /= np.linalg.norm(m0)
        basis = null_space(m0[None, :]).T
        start = self.uniform(m0)
        e0 = 0.5*np.sum(start*self.demag(start))/size

        def state(y):
            coefficient = lam*y.reshape(2, n, n, n)*self.inv
            u = idctn(coefficient, axes=SPACE, norm="ortho")*np.sqrt(size)
            v = start + np.tensordot(basis.T, u, axes=1)
            length = np.sqrt(np.sum(v*v, axis=0))
            return v/length, length

        def energy(y):
            m, length = state(y)
            exchange = idctn(self.eig*dctn(m, axes=SPACE, norm="ortho"),
                             axes=SPACE, norm="ortho")
            dipolar = self.demag(m)
            e = (np.sum(m*exchange)/lam + 0.5*np.sum(m*dipolar))/size
            force = 2*exchange/lam + dipolar
            force = (force - m*np.sum(m*force, axis=0))/length
            gradient = self.inv*dctn(np.tensordot(basis, force, axes=1),
                                     axes=SPACE, norm="ortho")
            return (e-e0)/lam, gradient.ravel()/np.sqrt(size)

        y0 = 1e-4*rng.normal(size=2*size)
        fit = minimize(energy, y0, jac=True, method="L-BFGS-B",
                       options=dict(maxiter=200, ftol=1e-13, gtol=1e-8))
        assert np.linalg.norm(energy(fit.x)[1]) < 1e-4
        m = state(fit.x)[0]
        average = m.mean(axis=SPACE)
        assert np.linalg.norm(average - m0*(m0 @ average)) < 0.01
        cosine = np.tensordot(m0, m, axes=1)
        tilt = np.degrees(np.arccos(np.clip(cosine.min(), -1, 1)))
        return fit.fun*lam, tilt


grid12, grid16 = CubeGrid(12), CubeGrid(16)
# Distant cells must interact as point dipoles.
r2 = 4**2 + 3**2 + 2**2
assert abs(grid12.xy[4, 3, 2]/(-3*4*3/r2**2.5) - 1) < 0.01
assert abs(grid12.xx[4, 3, 2]/((r2-3*4**2)/r2**2.5) - 1) < 0.02
uniform_energies = []
for trial in range(6):
    direction = rng.normal(size=3)
    direction /= np.linalg.norm(direction)
    m = grid12.uniform(direction)
    uniform_energies.append(0.5*np.sum(m*grid12.demag(m))/grid12.size)
assert np.max(np.abs(np.array(uniform_energies) - 2*np.pi/3)) < 1e-8


# Local tensor from the potentials of the charged faces.
def local_tensor(x, y, z):
    xx, yy, zz, xy = [np.zeros_like(x) for _ in range(4)]
    for sx in (-1, 1):
        for sy in (-1, 1):
            for sz in (-1, 1):
                u, v, w = 0.5-sx*x, 0.5-sy*y, 0.5-sz*z
                r = np.sqrt(u*u + v*v + w*w)
                xx += np.arctan(v*w/(u*r))
                yy += np.arctan(u*w/(v*r))
                zz += np.arctan(u*v/(w*r))
                xy -= sx*sy*np.arcsinh(w/np.hypot(u, v))
    return xx, yy, zz, xy


def midpoint_mesh(n):
    p = (np.arange(n)+0.5)/n - 0.5
    return np.meshgrid(p, p, p, indexing="ij")


point = local_tensor(*midpoint_mesh(12))
cell = grid12.demag(grid12.uniform(np.array([1., 0., 0.])))
inside = (slice(2, -2),)*3
assert np.max(np.abs(point[0][inside] - cell[0][inside])) < 0.01
assert np.max(np.abs(point[3][inside] - cell[1][inside])) < 0.01
assert np.max(np.abs(sum(point[:3]) - 4*np.pi)) < 1e-10


def continuum_coefficients(n):
    xx, yy, zz, xy = local_tensor(*midpoint_mesh(n))
    k = np.arange(n)
    k2 = np.pi**2*(k[:, None, None]**2 + k[None, :, None]**2
                   + k[None, None, :]**2)
    k2[0, 0, 0] = np.inf
    a = np.sum(dctn(xx, norm="ortho")**2/k2)/n**3
    d = np.sum(dctn(xy, norm="ortho")**2/k2)/n**3
    return a, d, xx.mean()


a32, d32, mean32 = continuum_coefficients(32)
a, d, mean_xx = continuum_coefficients(64)
b = 4*d - 3*a
assert abs((4*d32-3*a32) - b) < 0.02*abs(b)
assert abs(mean_xx - 4*np.pi/3) < 0.005

# Direct tensor-mode sum against the cubic-symmetry formula.
columns = np.array([grid12.demag(grid12.uniform(e)) for e in np.eye(3)])
modes = dctn(columns, axes=(2, 3, 4), norm="ortho")/np.sqrt(grid12.size)


def direct_gain(axis):
    m0 = np.array(axis, float)
    m0 /= np.linalg.norm(m0)
    vector = np.tensordot(m0, modes, axes=1)
    parallel = np.tensordot(m0, vector, axes=1)
    transverse = vector - m0[:, None, None, None]*parallel
    return np.sum((transverse*grid12.inv)**2)


a_grid = np.sum((modes[0, 0]*grid12.inv)**2)
d_grid = np.sum((modes[0, 1]*grid12.inv)**2)
for trial in range(5):
    q = rng.normal(size=3)
    q /= np.linalg.norm(q)
    s = q[0]**2*q[1]**2 + q[1]**2*q[2]**2 + q[2]**2*q[0]**2
    formula = 2*d_grid - (4*d_grid-3*a_grid)*s
    assert abs(direct_gain(q) - formula) < 1e-7

axes = {"100": (1, 0, 0), "110": (1, 1, 0), "111": (1, 1, 1)}
small_lam = 0.002
small_gain = {}
for name, axis in axes.items():
    small_gain[name] = -4*grid12.relax(small_lam, axis)[0]/small_lam
    assert abs(small_gain[name]/direct_gain(axis) - 1) < 0.005
quartic_ratio = ((small_gain["100"]-small_gain["110"])
                 / (small_gain["100"]-small_gain["111"]))
assert abs(quartic_ratio - 0.75) < 0.01

# Round model parameters in the rough regime of soft nickel-iron alloys.
Ms, A, edge_nm, temperature = 800.0, 1e-6, 10.0, 300.0
crystal_K, surface_K, elongation = 1e3, 0.1, 0.01
erg_to_meV = 1e-7/constants.e*1e3
L = edge_nm*1e-7
volume = L**3
lam = Ms**2*L**2/A
scale = Ms**2*volume*erg_to_meV
result16 = {name: grid16.relax(lam, q) for name, q in axes.items()}
diff110 = (result16["110"][0]-result16["100"][0])*scale
diff111 = (result16["111"][0]-result16["100"][0])*scale

size_rows = []
for size_nm in (5., 10., 15., 20.):
    length = size_nm*1e-7
    size_lam = Ms**2*length**2/A
    factor = Ms**2*length**3*erg_to_meV
    e = {name: grid12.relax(size_lam, q)[0]*factor
         for name, q in axes.items()}
    size_rows.append((size_nm, size_lam, e["100"],
                      e["110"]-e["100"], e["111"]-e["100"]))
coarse111 = size_rows[1][4]
assert abs(coarse111-diff111) < 0.1*abs(diff111)

n_short = prism_factor(1, 1+elongation, 1)
n_long = prism_factor(1, 1, 1+elongation)
assert n_short > n_long
elongation_energy = 0.5*(n_short-n_long)*(1+elongation)*scale
thermal = constants.k*temperature/constants.e*1e3
K1 = lam*Ms**2*b/4

print(f"Face integral, self: {w_self:.6f} (unit edge)")
print(f"Face integral, opposite: {w_opposite:.6f} (unit edge)")
print(f"Face integral, adjacent: {w_adjacent:.6f} (unit edge)")
for name, axis in axes.items():
    q = np.array(axis)/np.linalg.norm(axis)
    print(f"Uniform E/(Ms^2 L^3), [{name}]: {face_energy(q):.6f}")
print(f"2 pi/3: {2*np.pi/3:.6f}")
print("Uniform energy spread, random directions: "
      f"{np.ptp(uniform_energies):.1e} Ms^2 L^3")
print("Prism 1:2:3 factors along edges 1, 2, 3: "
      + ", ".join(f"{v:.4f}" for v in unequal))
print(f"Prism factor sum: {sum(unequal):.6f}; 4 pi: {4*np.pi:.6f}")
print(f"Local Nxx range on 12^3 points: {point[0].min():.3f} to "
      f"{point[0].max():.3f}")
print(f"Largest local |Nxy| on 12^3 points: {abs(point[3]).max():.3f}")
print(f"Continuum mode sums: a={a:.5f}, d={d:.5f}, b={b:.5f}")
print(f"Continuum G: [100] {2*d:.5f}, [110] {2*d-b/4:.5f}, "
      f"[111] {2*d-b/3:.5f}")
print(f"Small-cube quartic ratio from minimization: {quartic_ratio:.5f}")
print(f"Ms: {Ms:.0f} emu/cm^3")
print(f"A: {A:.1e} erg/cm")
print(f"Edge L: {edge_nm:.0f} nm")
print(f"Exchange length sqrt(A/(2 pi Ms^2)): "
      f"{np.sqrt(A/(2*np.pi*Ms**2))*1e7:.3f} nm")
print(f"lambda = Ms^2 L^2/A: {lam:.3f}")
print(f"Uniform energy: {2*np.pi/3*scale:.2f} meV = "
      f"{2*np.pi/3*Ms**2*volume:.3e} erg")
for name in axes:
    energy, tilt = result16[name]
    print(f"Relaxation energy [{name}]: {energy*scale:.4f} meV; "
          f"largest cell tilt {tilt:.2f} deg")
print(f"Relaxed E110-E100: {diff110:.4f} meV")
print(f"Relaxed E111-E100: {diff111:.4f} meV = "
      f"{diff111/erg_to_meV:.3e} erg")
print(f"Same E111-E100 on coarser 12^3 grid: {coarse111:.4f} meV")
print(f"Second-order K1: {K1:.1f} erg/cm^3")
print(f"Second-order E111-E100: {K1*volume*erg_to_meV/3:.4f} meV")
lowest = min(result16, key=lambda name: result16[name][0])
print(f"Lowest of the three axes at 10 nm: [{lowest}]")
print("Size scan, 12^3 cells: L nm; lambda; relaxation [100], "
      "E110-E100, E111-E100 in meV")
for row in size_rows:
    print("  {:.0f}; {:.2f}; {:.4f}, {:.4f}, {:.4f}".format(*row))
print(f"Thermal energy at {temperature:.0f} K: {thermal:.3f} meV")
print(f"|E111-E100|/thermal energy: {abs(diff111)/thermal:.4f}")
print(f"Uniform-state preference from {100*elongation:.0f}% elongation: "
      f"{elongation_energy:.3f} meV")
print(f"Rough crystal anisotropy {crystal_K:.0f} erg/cm^3: "
      f"{crystal_K*volume*erg_to_meV:.3f} meV")
print(f"Rough one-face anisotropy {surface_K:.1f} erg/cm^2: "
      f"{surface_K*L**2*erg_to_meV:.2f} meV")
print("all tests passed")
```

Running it gives:

```
Face integral, self: 2.973210 (unit edge)
Face integral, opposite: 0.878814 (unit edge)
Face integral, adjacent: 1.348890 (unit edge)
Uniform E/(Ms^2 L^3), [100]: 2.094395
Uniform E/(Ms^2 L^3), [110]: 2.094395
Uniform E/(Ms^2 L^3), [111]: 2.094395
2 pi/3: 2.094395
Uniform energy spread, random directions: 1.3e-15 Ms^2 L^3
Prism 1:2:3 factors along edges 1, 2, 3: 6.7706, 3.4984, 2.2974
Prism factor sum: 12.566371; 4 pi: 12.566371
Local Nxx range on 12^3 points: 2.122 to 6.669
Largest local |Nxy| on 12^3 points: 4.386
Continuum mode sums: a=0.03036, d=0.06053, b=0.15104
Continuum G: [100] 0.12106, [110] 0.08330, [111] 0.07071
Small-cube quartic ratio from minimization: 0.75010
Ms: 800 emu/cm^3
A: 1.0e-06 erg/cm
Edge L: 10 nm
Exchange length sqrt(A/(2 pi Ms^2)): 4.987 nm
lambda = Ms^2 L^2/A: 0.640
Uniform energy: 836.62 meV = 1.340e-12 erg
Relaxation energy [100]: -7.5172 meV; largest cell tilt 2.87 deg
Relaxation energy [110]: -5.1957 meV; largest cell tilt 2.82 deg
Relaxation energy [111]: -4.5571 meV; largest cell tilt 2.01 deg
Relaxed E110-E100: 2.3215 meV
Relaxed E111-E100: 2.9601 meV = 4.743e-15 erg
Same E111-E100 on coarser 12^3 grid: 2.9493 meV
Second-order K1: 15466.0 erg/cm^3
Second-order E111-E100: 3.2177 meV
Lowest of the three axes at 10 nm: [100]
Size scan, 12^3 cells: L nm; lambda; relaxation [100], E110-E100, E111-E100 in meV
  5; 0.16; -0.2388, 0.0742, 0.0978
  10; 0.64; -7.4943, 2.3136, 2.9493
  15; 1.44; -55.1305, 16.8631, 20.2159
  20; 2.56; -222.5197, 67.3080, 73.3669
Thermal energy at 300 K: 25.852 meV
|E111-E100|/thermal energy: 0.1145
Uniform-state preference from 1% elongation: 8.405 meV
Rough crystal anisotropy 1000 erg/cm^3: 0.624 meV
Rough one-face anisotropy 0.1 erg/cm^2: 62.42 meV
all tests passed
```
